# Self-trapping in the adiabatic Holstein model: why the starting distortion matters: verification in Python

```python
# Adiabatic Holstein model, one carrier on a periodic simple cubic lattice.
# Result under test: the uniform density is self-consistent and locally stable,
# yet a self-trapped solution, reached from a local distortion, lies lower.
#   W(v) = lowest eigenvalue of (T - diag v) + sum(v^2)/(4 Ep)
#   T: hopping matrix, v: site wells made by the distortions (energy),
#   Ep: relaxation energy of a carrier held on one site, n: site density.
# Self-consistency: v = 2 Ep n. Energies in eV unless a test uses t = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import ive

rng = np.random.default_rng(7)


def hopping_matrix(L, hops):
    site = np.arange(L**3).reshape(L, L, L)
    T = np.zeros((L**3, L**3))
    for axis, hop in enumerate(hops):
        a, b = site.ravel(), np.roll(site, -1, axis=axis).ravel()
        T[a, b] -= hop
        T[b, a] -= hop
    return T


def ground(T, v):
    e, w = eigh(T - np.diag(v), subset_by_index=[0, 0])
    return e[0], w[:, 0]**2


def adiabatic_energy(T, Ep, v):
    return ground(T, v)[0] + v @ v / (4 * Ep)


def scf(T, Ep, v, beta=1.0, tol=1e-10, max_steps=3000):
    """Return density, total energy and history of (W, squared residual)."""
    v = np.array(v, float)
    history = []
    for _ in range(max_steps):
        e, n = ground(T, v)
        residual = 2 * Ep * n - v
        history.append((e + v @ v / (4 * Ep), residual @ residual))
        if np.max(np.abs(residual)) < tol * Ep:
            return n, history[-1][0], history
        v = v + beta * residual
    raise RuntimeError("self-consistency not reached")


def one_site_well(N, depth):
    v = np.zeros(N)
    v[0] = depth
    return v


def response(T, v):
    """Static density response dn/dv from perturbation theory."""
    e, w = eigh(T - np.diag(v))
    A = w[:, 1:] * w[:, [0]]
    return 2 * (A / (e[1:] - e[0])) @ A.T, e


def curvatures(T, Ep, n):
    chi, e = response(T, 2 * Ep * n)
    return np.linalg.eigvalsh(np.eye(len(n)) - 2 * Ep * chi), e


def two_site_quantum(t, Ep, w, M):
    """Levels of the two-site model with quantum phonons, zero point removed."""
    b = np.diag(np.sqrt(np.arange(1, M)), 1)
    sx, sz = np.array([[0, 1], [1, 0]]), np.diag([1, -1])
    H = -t * np.kron(sx, np.eye(M)) + np.kron(np.eye(2), w * np.diag(np.arange(M)))
    H = H + np.sqrt(Ep * w / 2) * np.kron(sz, b + b.T)
    return np.linalg.eigvalsh(H) - Ep / 2


# ---------- model values of the example (rough regime of a hole in Ga2O3)
t, Ep, phonon, spacing = 0.10, 1.10, 0.07, 0.28      # eV, eV, eV, nm
L = 6
N = L**3
T = hopping_matrix(L, (t, t, t))
e1 = 2 * t * (1 - np.cos(2 * np.pi / L))

# ---------- the two solutions
n_uni, E_uni, hist_uni = scf(T, Ep, np.full(N, 2 * Ep / N))
n_pol, E_pol, hist_pol = scf(T, Ep, one_site_well(N, 2 * Ep))
assert abs(E_uni - (-6 * t - Ep / N)) < 1e-10
assert E_pol < E_uni - 0.1 and n_pol[0] > 0.9
noise = rng.random(N)
n_noise, E_noise, hist_noise = scf(T, Ep, 2 * Ep * noise / noise.sum())
assert abs(E_noise - E_uni) < 1e-9

# ---------- force and response against finite differences
v_test = Ep * n_pol + 0.05 * rng.random(N)
h = 1e-4
for i in (0, 1, 50):
    step = np.zeros(N)
    step[i] = h
    slope = (adiabatic_energy(T, Ep, v_test + step)
             - adiabatic_energy(T, Ep, v_test - step)) / (2 * h)
    assert abs(slope - (v_test[i] / (2 * Ep) - ground(T, v_test)[1][i])) < 1e-6
u = rng.standard_normal(N)
v_pol = 2 * Ep * n_pol
dn = (ground(T, v_pol + h * u)[1] - ground(T, v_pol - h * u)[1]) / (2 * h)
assert np.max(np.abs(dn - response(T, v_pol)[0] @ u)) < 1e-5

# ---------- guaranteed energy descent, also with under- and over-relaxation
for beta in (0.5, 1.0, 1.5):
    start = one_site_well(N, Ep) + 0.3 * rng.random(N)
    hist = np.array(scf(T, Ep, start, beta=beta)[2])
    drop = hist[:-1, 0] - hist[1:, 0]
    assert np.all(drop >= beta * (2 - beta) * hist[:-1, 1] / (4 * Ep) - 1e-11)

# ---------- direct minimization over wave functions, no diagonalization


def energy_and_gradient(phi):
    norm = np.linalg.norm(phi)
    psi = (phi / norm).reshape(L, L, L)
    near = sum(np.roll(psi, s, axis=a) for a in range(3) for s in (1, -1))
    E = -t * np.sum(psi * near) - Ep * np.sum(psi**4)
    g = (-2 * t * near - 4 * Ep * psi**3).ravel()
    p = psi.ravel()
    return E, (g - p * (p @ g)) / norm


options = {"maxiter": 3000, "ftol": 1e-15, "gtol": 1e-9}
phi0 = np.full(N, 0.02)
phi0[0] = 1.0
E_direct = minimize(energy_and_gradient, phi0, jac=True, method="L-BFGS-B",
                    options=options).fun
assert abs(E_direct - E_pol) < 1e-7
E_random = [minimize(energy_and_gradient, rng.standard_normal(N), jac=True,
                     method="L-BFGS-B", options=options).fun for _ in range(10)]
assert min(E_random) > E_pol - 1e-7

# ---------- stability of the uniform solution
gain = 4 * Ep / (N * e1)
wave = np.cos(2 * np.pi * np.arange(N).reshape(L, L, L) // 1 / L * 0
              + 2 * np.pi * np.arange(L)[:, None, None] / L).ravel()
n_wave = (1 + 1e-4 * wave) / N
n_next = ground(T, 2 * Ep * n_wave)[1]
gain_measured = (n_next @ wave) / (n_wave @ wave)
assert abs(gain_measured / gain - 1) < 1e-3
T4 = hopping_matrix(4, (1, 1, 1))
Ep_unstable = 64 * 2 / 4                       # N e1 / 4 for L = 4, t = 1
weak_noise = 1 + 1e-3 * rng.standard_normal(64)
weak_noise /= weak_noise.sum()
below = scf(T4, 0.9 * Ep_unstable, 1.8 * Ep_unstable * weak_noise)[0].max()
above = scf(T4, 1.1 * Ep_unstable, 2.2 * Ep_unstable * weak_noise)[0].max()
assert below < 1.01 / 64 and above > 0.5
d_uni, levels_uni = curvatures(T, Ep, n_uni)
d_pol, levels_pol = curvatures(T, Ep, n_pol)
assert abs(d_uni[0] - (1 - gain)) < 1e-8 and d_pol[0] > 0

# ---------- strong-coupling series and coupling scan (t = 1)
T1 = hopping_matrix(L, (1, 1, 1))
E40 = scf(T1, 40.0, one_site_well(N, 80.0), tol=1e-12)[1]
fourth = (E40 + 40 + 3 / 40) * 40**3
assert abs(fourth / (-39 / 8) - 1) < 0.05
E_series = -Ep - 3 * t**2 / Ep - 39 * t**4 / (8 * Ep**3)
assert abs(E_series - E_pol) < 1e-3


def gap_to_uniform(x):
    n, E, _ = scf(T1, x, one_site_well(N, 2 * x))
    assert n.max() > 0.5
    return E - (-6 - x / N)


crossover = brentq(gap_to_uniform, 5.0, 6.0, xtol=1e-5)
crossover_series = brentq(lambda x: x + 3 / x + 39 / (8 * x**3) - 6 - x / N, 5, 6)
assert abs(crossover - crossover_series) < 0.03
scan = []
for x in (3.0, 4.5, 5.0, 6.0, 8.0):
    n, E, _ = scf(T1, x, one_site_well(N, 2 * x))
    scan.append((x, n.max(), E, -6 - x / N))
assert scan[0][1] < 1.01 / N                   # no self-trapped solution
assert scan[1][1] > 0.5 and scan[1][2] > scan[1][3]   # metastable

# ---------- how deep must the seed be
low, high = 0.0, 2 * Ep
for _ in range(10):
    mid = (low + high) / 2
    if scf(T, Ep, one_site_well(N, mid), tol=1e-6)[0].max() > 0.5:
        high = mid
    else:
        low = mid
watson = quad(lambda s: ive(0, 2 * s)**3, 0, np.inf, limit=200)[0]
bind_depth = t / watson
assert abs(high / bind_depth - 1) < 0.2

# ---------- cell size
sizes = []
for size in (4, 6, 8):
    Ts = hopping_matrix(size, (t, t, t))
    E_s = scf(Ts, Ep, one_site_well(size**3, 2 * Ep))[1]
    sizes.append((size, -6 * t - Ep / size**3, E_s))
assert abs(sizes[2][2] - sizes[1][2]) < 1e-6
trap = -6 * t - E_pol                          # relative to the infinite band

# ---------- neglected: quantum lattice motion
weak = two_site_quantum(1.0, 0.01, 0.7, 30)[0]
assert abs((weak + 1 + 0.005) / (-0.01 * 0.7 / (2 * 2.7)) - 1) < 0.02
T2 = np.array([[0.0, -1.0], [-1.0, 0.0]])
n2, E2, _ = scf(T2, 2.0, [4.0, 0.0])
zero2 = 0.5 * 0.02 * np.sum(np.sqrt(curvatures(T2, 2.0, n2)[0]) - 1)
assert abs((two_site_quantum(1.0, 2.0, 0.02, 160)[0] - E2) / zero2 - 1) < 0.05
green = quad(lambda s: ive(0, 2 * s)**3 * np.exp(-s * phonon / t), 0, np.inf)[0] / t
k = 2 * np.pi * np.arange(40) / 40
band1 = 2 * t * (1 - np.cos(k))
band = band1[:, None, None] + band1[None, :, None] + band1[None, None, :]
assert abs(np.mean(1 / (band + phonon)) / green - 1) < 1e-3
free_shift = -Ep * phonon * green
trapped_shift = 0.5 * phonon * np.sum(np.sqrt(d_pol) - 1)
pair = two_site_quantum(t, Ep, phonon, 90)
splitting = pair[1] - pair[0]
pair_big = two_site_quantum(t, Ep, phonon, 130)
assert abs((pair_big[1] - pair_big[0]) / splitting - 1) < 1e-3

# ---------- neglected: anisotropy, long-range polarization, anharmonicity
E_aniso = scf(hopping_matrix(L, (0.15, 0.10, 0.05)), Ep, one_site_well(N, 2 * Ep))[1]
eps_inf, eps_static = 3.5, 10.0                # rough dielectric constants
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
xyz = np.array(np.unravel_index(np.arange(N), (L, L, L))).T
delta = np.abs(xyz[:, None, :] - xyz[None, :, :])
dist = spacing * np.sqrt(np.sum(np.minimum(delta, L - delta)**2, axis=2))
np.fill_diagonal(dist, np.inf)
attraction = coulomb * (1 / eps_inf - 1 / eps_static) / dist
# Trapped state only, at fixed density. The same coupling lowers the free carrier
# by more, so its net effect is to weaken self-trapping.
long_range = -0.5 * n_pol @ attraction @ n_pol
bonds, morse = 3, 15.0                         # bonds per O; rough 1/nm
mass = 69.7 * 16.0 / (69.7 + 16.0) * const.atomic_mass
stiffness = mass * (phonon * const.e / const.hbar)**2        # N/m
elastic = Ep * np.sum(n_pol**2)
stretch = np.sqrt(2 * elastic * const.e / (bonds * stiffness)) * 1e9   # nm
z = morse * stretch
anharmonic = elastic * (((1 - np.exp(-z)) / z)**2 - 1)

# ---------- neglected: temperature
free_ratio = {}
for temperature in (300, 1000):
    kT = const.k * temperature / const.e
    weight = ive(0, 2 * t / kT)**3
    assert abs(np.mean(np.exp(-band / kT)) / weight - 1) < 1e-6
    free_ratio[temperature] = weight * np.exp(-trap / kT)

# ---------- report
print(f"hopping t = {t:.2f} eV, relaxation energy Ep = {Ep:.2f} eV, Ep/t = {Ep/t:.1f}")
print(f"phonon energy = {phonon:.2f} eV, site spacing = {spacing:.2f} nm")
print(f"cell: L = {L}, N = {N} sites; lowest band excitation e1 = {e1:.3f} eV")
print(f"uniform start: E = {E_uni:.5f} eV after {len(hist_uni)} diagonalization(s)")
print(f"random-density start: E = {E_noise:.5f} eV after {len(hist_noise)}")
print(f"localized start: E = {E_pol:.5f} eV after {len(hist_pol)}")
for i, (W, r2) in enumerate(hist_pol[:5]):
    print(f"  localized step {i}: W = {W:.8f} eV, residual norm = {np.sqrt(r2):.2e} eV")
print(f"energy difference in the cell, uniform - trapped = {E_uni - E_pol:.4f} eV")
print(f"self-trapping energy from infinite band minimum = {trap:.4f} eV")
print(f"  the same = {trap * const.e / const.value('Hartree energy'):.5f} hartree")
print(f"central density = {n_pol[0]:.4f}, each neighbour = {n_pol[1]:.5f}")
print(f"trapped eigenvalue = {levels_pol[0]:.4f} eV, elastic energy = {elastic:.4f} eV")
print(f"gap to next level in trapped well = {levels_pol[1] - levels_pol[0]:.4f} eV")
print(f"strong-coupling series energy = {E_series:.5f} eV")
print(f"direct minimization: localized start {E_direct:.5f} eV")
print(f"  lowest of {len(E_random)} random starts {min(E_random):.5f} eV")
print(f"density-wave gain: formula {gain:.5f}, measured {gain_measured:.5f}")
print(f"uniform state unstable above Ep = {N * e1 / 4:.2f} eV in this cell")
print(f"L=4 test, largest density: {below:.4f} below threshold, {above:.4f} above")
print(f"lowest curvature (1 = bare): uniform {d_uni[0]:.4f}, trapped {d_pol[0]:.4f}")
print(f"seed depth needed: between {low:.4f} and {high:.4f} eV")
print(f"Watson integral = {watson:.5f}; one-site binding depth = {bind_depth:.4f} eV")
for size, Eu, Es in sizes:
    print(f"  L = {size}: uniform {Eu:.5f} eV, trapped {Es:.6f} eV")
print(f"crossover Ep/t = {crossover:.4f}; from series {crossover_series:.4f}")
for x, peak, E, Eu in scan:
    print(f"  Ep/t = {x:.1f}: peak density {peak:.4f}, E/t = {E:.4f}, uniform {Eu:.4f}")
print(f"fourth-order coefficient measured at Ep/t = 40: {fourth:.3f}")
print(f"quantum lattice shift: free {free_shift:.4f} eV, trapped {trapped_shift:.4f} eV")
print(f"two-site tunnelling splitting = {splitting:.2e} eV")
print(f"anisotropic hopping 0.15/0.10/0.05 eV: shift = {E_aniso - E_pol:.4f} eV")
print(f"dielectric constants used: {eps_inf:.1f} and {eps_static:.1f}")
print(f"long-range shift, trapped state only, fixed density = {long_range:.4f} eV")
print(f"Morse parameter = {morse:.0f} 1/nm, bonds = {bonds}, stretch = {stretch:.4f} nm")
print(f"anharmonic shift at fixed distortion = {anharmonic:.4f} eV")
for temperature, ratio in free_ratio.items():
    print(f"free/trapped carriers, free band undisturbed, at {temperature} K = {ratio:.2e}")
print("all tests passed")
```

It prints:

```
hopping t = 0.10 eV, relaxation energy Ep = 1.10 eV, Ep/t = 11.0
phonon energy = 0.07 eV, site spacing = 0.28 nm
cell: L = 6, N = 216 sites; lowest band excitation e1 = 0.100 eV
uniform start: E = -0.60509 eV after 1 diagonalization(s)
random-density start: E = -0.60509 eV after 12
localized start: E = -1.12765 eV after 7
  localized step 0: W = -1.12744450 eV, residual norm = 2.99e-02 eV
  localized step 1: W = -1.12765439 eV, residual norm = 9.11e-04 eV
  localized step 2: W = -1.12765458 eV, residual norm = 2.83e-05 eV
  localized step 3: W = -1.12765458 eV, residual norm = 8.83e-07 eV
  localized step 4: W = -1.12765458 eV, residual norm = 2.75e-08 eV
energy difference in the cell, uniform - trapped = 0.5226 eV
self-trapping energy from infinite band minimum = 0.5277 eV
  the same = 0.01939 hartree
central density = 0.9870, each neighbour = 0.00213
trapped eigenvalue = -2.1992 eV, elastic energy = 1.0715 eV
gap to next level in trapped well = 1.6018 eV
strong-coupling series energy = -1.12764 eV
direct minimization: localized start -1.12765 eV
  lowest of 10 random starts -1.12765 eV
density-wave gain: formula 0.20370, measured 0.20370
uniform state unstable above Ep = 5.40 eV in this cell
L=4 test, largest density: 0.0156 below threshold, 0.9988 above
lowest curvature (1 = bare): uniform 0.7963, trapped 0.9688
seed depth needed: between 0.4168 and 0.4189 eV
Watson integral = 0.25273; one-site binding depth = 0.3957 eV
  L = 4: uniform -0.61719 eV, trapped -1.127717 eV
  L = 6: uniform -0.60509 eV, trapped -1.127655 eV
  L = 8: uniform -0.60215 eV, trapped -1.127654 eV
crossover Ep/t = 5.4363; from series 5.4439
  Ep/t = 3.0: peak density 0.0046, E/t = -6.0139, uniform -6.0139
  Ep/t = 4.5: peak density 0.8851, E/t = -5.2414, uniform -6.0208
  Ep/t = 5.0: peak density 0.9179, E/t = -5.6499, uniform -6.0231
  Ep/t = 6.0: peak density 0.9495, E/t = -6.5264, uniform -6.0278
  Ep/t = 8.0: peak density 0.9741, E/t = -8.3853, uniform -6.0370
fourth-order coefficient measured at Ep/t = 40: -4.890
quantum lattice shift: free -0.1412 eV, trapped -0.0009 eV
two-site tunnelling splitting = 3.87e-08 eV
anisotropic hopping 0.15/0.10/0.05 eV: shift = -0.0046 eV
dielectric constants used: 3.5 and 10.0
long-range shift, trapped state only, fixed density = -0.0123 eV
Morse parameter = 15 1/nm, bonds = 3, stretch = 0.0216 nm
anharmonic shift at fixed distortion = -0.2902 eV
free/trapped carriers, free band undisturbed, at 300 K = 4.25e-12
free/trapped carriers, free band undisturbed, at 1000 K = 4.92e-05
all tests passed
```
